**Lowest-threshold mode of a quarter-wave-shifted DFB laser**

For a mirror-symmetric index grating with non-reflecting facets and equal gain for all modes, a central quarter-wave shift puts the lowest-threshold mode at the Bragg frequency. Its net amplitude gain is $g_0=\kappa\sinh a$, with $\kappa L=[a+\ln\coth(a/2)]/\cosh a$, where $\kappa$ is the real coupling coefficient and $L$ the cavity length. The program diagonalizes the coupled-wave equations and asserts that the lowest mode has zero detuning and the threshold given by the formula, for five values of $\kappa L$ from 0.5 to 4.5. It also asserts the growth law of the half-cavity reflection, its maximum at Bragg up to threshold on a grid of detunings, and the failure of that maximum at much higher gain. A layer-matrix solution of the scalar wave equation is asserted to agree with coupled-mode theory. For a GaAs laser with rough typical values and $\kappa L=2$, the output shows a net threshold power gain of 34.9 cm⁻¹ and side modes 0.379 nm away that need 36.6 cm⁻¹ more. Estimates of residual facet reflection, hole burning and gain slope, each taken alone, leave the central mode lowest.

## Numerical verification

```python
"""
Result under test: in a mirror-symmetric index-coupled DFB laser with
non-reflecting facets and equal gain for all modes, a central quarter-wave
shift puts the lowest-threshold mode at the Bragg frequency. Its threshold is
    g0 = kappa*sinh(a),  kappa*L = [a + ln coth(a/2)]/cosh(a).
Symbols: sigma = g + i*delta; g = net amplitude gain; delta = detuning of the
propagation constant from Bragg; kappa = real coupling coefficient; L = length;
phi = half the central grating phase jump (pi/2 for the quarter-wave shift);
i*rho = reflection of one half seen from the centre, apart from exp(-i*phi).
Inside the functions lengths are in units of L, so sigma means sigma*L.
"""
import numpy as np
from scipy.linalg import eig
from scipy.optimize import brentq, root
from scipy.constants import c as light_speed


def chebyshev(n):
    x = np.cos(np.pi * np.arange(n + 1) / n)
    w = np.ones(n + 1)
    w[0] = w[-1] = 2.0
    w *= (-1.0) ** np.arange(n + 1)
    dx = x[:, None] - x[None, :]
    d = np.outer(w, 1 / w) / (dx + np.eye(n + 1))
    return d - np.diag(d.sum(axis=1))


def modes(kL, phi, n=28):
    """Thresholds and detunings by diagonalizing the coupled-wave equations."""
    d = 4.0 * chebyshev(n)          # each half has length 1/2
    m = n + 1
    eye = np.eye(m)
    mat = np.zeros((4 * m, 4 * m), complex)
    weight = np.eye(4 * m, dtype=complex)
    # Unknowns: A left, B left, A right, B right; node 0 is the right end.
    for start, phase in ((0, -phi), (2 * m, phi)):
        a = slice(start, start + m)
        b = slice(start + m, start + 2 * m)
        mat[a, a] = d
        mat[a, b] = -1j * kL * np.exp(1j * phase) * eye
        mat[b, b] = -d
        mat[b, a] = -1j * kL * np.exp(-1j * phase) * eye
    conditions = [
        (n, {n: 1}),                            # no wave enters from the left
        (m, {m: 1, 3 * m + n: -1}),             # B continuous at the centre
        (2 * m + n, {2 * m + n: 1, 0: -1}),     # A continuous at the centre
        (3 * m, {3 * m: 1}),                    # no wave enters from the right
    ]
    for row, entries in conditions:
        mat[row] = 0
        weight[row] = 0
        for column, value in entries.items():
            mat[row, column] = value
    with np.errstate(all="ignore"):
        values = eig(mat, weight, right=False)
        keep = (np.abs(values) < 30) & (np.abs(values.imag) < 15)
    values = values[keep]
    return values[np.argsort(values.real)]


def half_reflection(sigma, kappa, length=0.5, facet=0.0):
    gamma = np.sqrt(sigma**2 + kappa**2 + 0j)
    ch = np.cosh(gamma * length)
    sh = np.sinh(gamma * length) / gamma
    return ((facet * (ch + sigma * sh) + kappa * sh)
            / (ch - sigma * sh + facet * kappa * sh))


def formula_a(kL):
    return brentq(lambda a: (a - np.log(np.tanh(a / 2))) / np.cosh(a) - kL,
                  1e-10, 30, xtol=1e-14)


def bragg_threshold(kL):
    return kL * np.sinh(formula_a(kL))


def complex_root(function, guess):
    s = complex(guess)
    h = 1e-6
    for _ in range(50):
        slope = (function(s + h) - function(s - h)) / (2 * h)
        step = function(s) / slope
        s -= step
        if abs(step) < 1e-9:
            return s
    raise RuntimeError("root search did not converge")


# Lowest mode from diagonalization against the threshold formula.
quarter = np.pi / 2
coupling_table = [0.5, 1.0, 2.0, 3.0, 4.5]
table = []
for kL in coupling_table:
    spectrum = modes(kL, quarter)
    assert abs(spectrum[0].imag) < 1e-6
    assert abs(spectrum[0].real - bragg_threshold(kL)) < 1e-6
    assert spectrum[1].real > spectrum[0].real + 1e-3
    table.append((kL, spectrum[0].real, spectrum[1].real))
strong = modes(8.0, quarter)[0].real
strong_limit = 2 * 8.0 * np.exp(-8.0)
assert abs(strong / strong_limit - 1) < 5e-3

# Round-trip condition and best phase jump.
phase_table = []
for phi in np.array([0, 0.125, 0.25, 0.375, 0.5, 0.625, 0.75]) * np.pi:
    lowest = modes(2.0, phi)[0]
    error = half_reflection(lowest, 2.0)**2 + np.exp(2j * phi)
    assert abs(error) < 1e-6
    if abs(phi - quarter) > 1e-9:
        assert lowest.real > bragg_threshold(2.0) + 1e-3
    phase_table.append((phi / np.pi, lowest))

# Growth law of the modulus, by finite difference.
for sig, x in ((0.6 + 1.7j, 0.31), (0.2 - 5j, 0.45), (1.5 + 3j, 0.2)):
    h = 1e-5
    r = half_reflection(sig, 2.0, x)
    slope = (abs(half_reflection(sig, 2.0, x + h))
             - abs(half_reflection(sig, 2.0, x - h))) / (2 * h)
    law = 2 * sig.real * abs(r) + 2.0 * np.cos(np.angle(r)) * (1 - abs(r)**2)
    assert abs(slope - law) < 1e-6

# Bragg reflection is the largest up to threshold, but not far above it.
detunings = np.linspace(0.0371, 40.0, 3000)
for kL in coupling_table:
    for fraction in (0.0, 0.3, 0.7, 1.0):
        gain = fraction * bragg_threshold(kL)
        at_bragg = half_reflection(gain, kL).real
        away = np.abs(half_reflection(gain + 1j * detunings, kL))
        assert np.all(away < at_bragg)
half_laser = 2 * modes(1.0, 0.0)[0]     # one half lases alone, in units 1/L
failure_bragg = abs(half_reflection(half_laser.real, 2.0))
failure_away = abs(half_reflection(half_laser, 2.0))
assert failure_away > 100 * failure_bragg

# Example inputs: rough typical values for a GaAs quantum-well laser.
wavelength = 860.0       # nm, vacuum
index = 3.35
group_index = 4.0
kappa_cm = 50.0          # 1/cm
length_um = 400.0
loss_cm = 5.0            # 1/cm, power
confinement = 0.03
L_cm = length_um * 1e-4
kL = kappa_cm * L_cm
a_value = formula_a(kL)
g0 = bragg_threshold(kL)
spectrum = modes(kL, quarter)
main = spectrum[0]
sides = spectrum[1:3]
uniform = modes(kL, 0.0)[:2]
assert abs(sides[0].real - sides[1].real) < 1e-6
assert abs(sides[0].imag + sides[1].imag) < 1e-6
assert abs(uniform[0].real - uniform[1].real) < 1e-6
assert abs(uniform[0].imag + uniform[1].imag) < 1e-6
assert abs(uniform[0].imag) > 0.1
nm_per_detuning = wavelength**2 / (2 * np.pi * group_index * length_um * 1e3)
net_gain = 2 * g0 / L_cm
modal_gain = net_gain + loss_cm
margin = 2 * (sides[0].real - g0) / L_cm
side_nm = abs(sides[0].imag) * nm_per_detuning

# Scalar wave equation in a real layer stack, without coupled-mode theory.
contrast = kappa_cm * 1e-7 * wavelength / 2
n_high, n_low = index + contrast / 2, index - contrast / 2
d_high, d_low = wavelength / (4 * n_high), wavelength / (4 * n_low)
pairs = int(round(length_um * 1e3 / 2 / (d_high + d_low)))
stack_length = 2 * pairs * (d_high + d_low)
stack_kL = 2 * contrast / wavelength * stack_length


def layer(n, k, d):
    p = n * k * d
    return np.array([[np.cos(p), np.sin(p) / n], [-n * np.sin(p), np.cos(p)]])


def stack_condition(v):
    k = 2 * np.pi / wavelength + v[0] / (index * stack_length)
    gain_index = -1j * v[1] / (stack_length * k)
    high = layer(n_high + gain_index, k, d_high)
    low = layer(n_low + gain_index, k, d_low)
    field = np.array([1.0, -1j * index])
    field = np.linalg.matrix_power(low @ high, pairs) @ field
    field = np.linalg.matrix_power(high @ low, pairs) @ field
    miss = field[1] - 1j * index * field[0]
    return [miss.real, miss.imag]


stack = root(stack_condition, [0.2, 0.8], tol=1e-10)
assert np.hypot(*stack_condition(stack.x)) < 1e-6
assert abs(stack.x[0]) < 5e-3
assert abs(stack.x[1] - bragg_threshold(stack_kL)) < 5e-3

# Neglected effect 1: residual facet reflection, all pairs of facet phases.
facet_power = 1e-3
angles = np.arange(12) * np.pi / 6
facet_shift, facet_margin, facet_gain = 0.0, np.inf, []
for angle_1 in angles:
    for angle_2 in angles:
        found = []
        for begin in (main, sides[0], sides[1]):
            s = begin
            for part in (0.5, 1.0):
                f1 = part * np.sqrt(facet_power) * np.exp(1j * angle_1)
                f2 = part * np.sqrt(facet_power) * np.exp(1j * angle_2)
                s = complex_root(
                    lambda q: half_reflection(q, kL, 0.5, f1)
                    * half_reflection(q, kL, 0.5, f2) - 1, s)
            found.append(s)
        facet_shift = max(facet_shift, abs(found[0].imag))
        facet_gain.append(2 * found[0].real / L_cm)
        gap = min(found[1].real, found[2].real) - found[0].real
        facet_margin = min(facet_margin, 2 * gap / L_cm)
assert facet_margin > 0

# Neglected effect 2: spatial hole burning, leading order in the depletion.
saturation = 0.1         # mean intensity over saturation intensity
linewidth_factor = 3.0
slices = 200
step = 0.5 / slices
x = (np.arange(slices) + 0.5) * step     # from facet to centre


def intensity(x):
    gam = np.hypot(g0, kL)
    outward = np.cosh(gam * x) - g0 / gam * np.sinh(gam * x)
    inward = kL / gam * np.sinh(gam * x)
    return outward**2 + inward**2


profile = intensity(x)
assert abs(2 * g0 * profile.sum() * step - 1) < 1e-4   # power balance
mean_intensity = profile.mean()
local_gain = modal_gain * L_cm * (1 + saturation)
local_gain = local_gain / (1 + saturation * profile / mean_intensity)
uneven = (1 - 1j * linewidth_factor) / 2 * (local_gain - local_gain.mean())


def burned_condition(sigma):
    r = 0.0
    for extra in uneven:
        r = half_reflection(sigma + extra, kL, step, r)
    return r**2 - 1


burned = [complex_root(burned_condition, s) for s in (main, *sides)]
burned_nm = -burned[0].imag * nm_per_detuning
burned_margin = 2 * (min(burned[1].real, burned[2].real)
                     - burned[0].real) / L_cm
assert burned_margin > 0

# Neglected effect 3: gain slope after heating (rough GaAs drift rates).
heating = 50.0           # K
gain_drift, bragg_drift = 0.27, 0.06     # nm/K
gain_half_width = 30.0   # nm, from peak to zero of a parabola
offset = heating * (gain_drift - bragg_drift)
ratio = ((1 - ((offset - side_nm) / gain_half_width)**2)
         / (1 - (offset / gain_half_width)**2))
slope_gain = modal_gain * (ratio - 1)
assert slope_gain < margin

print("Dimensionless thresholds, quarter-wave shift")
for k, low, side in table:
    print(f"kappa L {k:.1f}: g L Bragg {low:.4f}, next mode {side:.4f}")
print(f"kappa L 8.0: g L {strong:.6f}, strong limit {strong_limit:.6f}")
print("Lowest mode against phi, kappa L = 2")
for fraction, s in phase_table:
    print(f"phi/pi {fraction:.3f}: g L {s.real:.4f}, "
          f"|delta L| {abs(s.imag):.4f}")
print(f"Comparison fails at g L {half_laser.real:.3f}, "
      f"|delta L| {abs(half_laser.imag):.3f}")
print(f"  |rho| at Bragg for that gain: {failure_bragg:.3f}")
print("Example: GaAs quantum-well laser, rough values")
print(f"Bragg wavelength {wavelength:.0f} nm")
print(f"Bragg frequency {light_speed / wavelength / 1e3:.2f} THz")
print(f"effective index {index:.2f}, group index {group_index:.1f}")
print(f"kappa {kappa_cm:.0f} 1/cm, length {length_um:.0f} um, kappa L {kL:.2f}")
print(f"grating period {wavelength / (2 * index):.2f} nm")
print(f"quarter-wave shift {wavelength / (4 * index):.2f} nm")
print(f"a {a_value:.5f}, g L {g0:.5f}")
print(f"net threshold power gain {net_gain:.2f} 1/cm")
print(f"internal loss {loss_cm:.1f} 1/cm, modal gain {modal_gain:.2f} 1/cm")
print(f"confinement {confinement:.2f}, "
      f"material gain {modal_gain / confinement:.0f} 1/cm")
print(f"side modes: g L {sides[0].real:.4f}, |delta L| {abs(sides[0].imag):.4f}")
print(f"side-mode distance {side_nm:.3f} nm, gain margin {margin:.2f} 1/cm")
print(f"uniform grating: net gain {2 * uniform[0].real / L_cm:.2f} 1/cm")
print(f"  modes at +/- {abs(uniform[0].imag) * nm_per_detuning:.3f} nm")
print(f"Layer stack: {pairs} pairs per half, index step {contrast:.5f}")
print(f"  kappa L {stack_kL:.5f}, g L {stack.x[1]:.5f}, "
      f"|delta L| {abs(stack.x[0]):.1e}")
print(f"  coupled-mode g L {bragg_threshold(stack_kL):.5f}")
print(f"Facet power reflection {facet_power:.1e}, worst phases")
print(f"  Bragg-mode shift {facet_shift * nm_per_detuning:.4f} nm")
print(f"  net gain {min(facet_gain):.2f} to {max(facet_gain):.2f} 1/cm")
print(f"  smallest gain margin {facet_margin:.2f} 1/cm")
print(f"Hole burning: mean saturation {saturation:.2f}, "
      f"linewidth factor {linewidth_factor:.1f}")
print(f"  intensity/mean: centre {intensity(0.5) / mean_intensity:.3f}, "
      f"facet {intensity(0.0) / mean_intensity:.3f}")
print(f"  wavelength shift {burned_nm:.4f} nm, margin {burned_margin:.2f} 1/cm")
print(f"Heating {heating:.0f} K: drift gain {gain_drift:.2f}, "
      f"Bragg {bragg_drift:.2f} nm/K")
print(f"  offset {offset:.1f} nm, gain half-width {gain_half_width:.0f} nm")
print(f"  side-mode gain advantage {slope_gain:.3f} 1/cm")
print("done: every assertion held")
```

Output:

```
Dimensionless thresholds, quarter-wave shift
kappa L 0.5: g L Bragg 2.4422, next mode 2.9504
kappa L 1.0: g L Bragg 1.5265, next mode 2.1691
kappa L 2.0: g L Bragg 0.6971, next mode 1.4298
kappa L 3.0: g L Bragg 0.3283, next mode 1.0397
kappa L 4.5: g L Bragg 0.1022, next mode 0.7024
kappa L 8.0: g L 0.005371, strong limit 0.005367
Lowest mode against phi, kappa L = 2
phi/pi 0.000: g L 0.9847, |delta L| 3.3797
phi/pi 0.125: g L 0.8727, |delta L| 2.6944
phi/pi 0.250: g L 0.7799, |delta L| 1.8866
phi/pi 0.375: g L 0.7185, |delta L| 0.9739
phi/pi 0.500: g L 0.6971, |delta L| 0.0000
phi/pi 0.625: g L 0.7185, |delta L| 0.9739
phi/pi 0.750: g L 0.7799, |delta L| 1.8866
Comparison fails at g L 3.510, |delta L| 5.333
  |rho| at Bragg for that gain: 2.964
Example: GaAs quantum-well laser, rough values
Bragg wavelength 860 nm
Bragg frequency 348.60 THz
effective index 3.35, group index 4.0
kappa 50 1/cm, length 400 um, kappa L 2.00
grating period 128.36 nm
quarter-wave shift 64.18 nm
a 0.34187, g L 0.69713
net threshold power gain 34.86 1/cm
internal loss 5.0 1/cm, modal gain 39.86 1/cm
confinement 0.03, material gain 1329 1/cm
side modes: g L 1.4298, |delta L| 5.1577
side-mode distance 0.379 nm, gain margin 36.63 1/cm
uniform grating: net gain 49.23 1/cm
  modes at +/- 0.249 nm
Layer stack: 1558 pairs per half, index step 0.00215
  kappa L 1.99982, g L 0.69723, |delta L| 1.3e-05
  coupled-mode g L 0.69723
Facet power reflection 1.0e-03, worst phases
  Bragg-mode shift 0.0041 nm
  net gain 32.24 to 37.79 1/cm
  smallest gain margin 30.94 1/cm
Hole burning: mean saturation 0.10, linewidth factor 3.0
  intensity/mean: centre 2.000, facet 0.697
  wavelength shift 0.0039 nm, margin 34.98 1/cm
Heating 50 K: drift gain 0.27, Bragg 0.06 nm/K
  offset 10.5 nm, gain half-width 30 nm
  side-mode gain advantage 0.395 1/cm
done: every assertion held
```
